# How uniform wafer curvature broadens a rocking curve without mosaic: test program

```python
"""
Result under test: uniform bending (radius R) of a mosaic-free crystal smears
its rocking curve by a box of full width W = w / (|R| sin(theta)).
  w      beam width in the diffraction plane     theta  Bragg angle
  omega  glancing angle at the goniometer axis   u      ray offset in the beam
  R > 0  convex surface                          b      film thickness breadth
The detector is open; the planes are parallel to the surface.
Lengths are in metres and angles in radians unless a name says otherwise.
The coherent lattice sums use the layer spacing as unit of length.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.signal import fftconvolve
from scipy.special import sici
from scipy.constants import g as gravity

ARCSEC = np.pi / (180 * 3600)

# Rough typical inputs: coherent GeSn film on a thin Ge wafer piece
wavelength = 0.15406e-9
spacing = 0.1432e-9
film = 200e-9
substrate = 175e-6
mismatch = 0.007
beam = 2e-3
piece_half_width = 10e-3

theta = np.arcsin(wavelength / (2 * spacing))
sin_t, cos_t, tan_t = np.sin(theta), np.cos(theta), np.tan(theta)


def fwhm(x, y, top=None):
    """Distance between the outermost half-height crossings."""
    half = 0.5 * (np.max(y) if top is None else top)
    inside = np.flatnonzero(y >= half)
    i, j = inside[0], inside[-1]
    assert i > 0 and j < len(x) - 1
    left = x[i-1] + (half-y[i-1]) * (x[i]-x[i-1]) / (y[i]-y[i-1])
    right = x[j] + (half-y[j]) * (x[j+1]-x[j]) / (y[j+1]-y[j])
    return right - left


# ---- Radius from elastic energy: least-squares fit of the free strain
radius = substrate**2 / (6 * mismatch * film)
slice_h = 0.1e-6
n_slices = int(round((substrate + film) / slice_h))
depth = (np.arange(n_slices) + 0.5) * slice_h
free_strain = np.where(depth > substrate, mismatch, 0.0)
curvature_full = np.polyfit(depth - depth.mean(), free_strain, 1)[0]
assert abs(curvature_full * radius - 1) < 4 * film / substrate


# ---- Ray tracing on a circular surface
def local_angle(omega, u, R, source=np.inf):
    direction = omega - u / source
    ray = np.array([np.cos(direction), -np.sin(direction)])
    start = u * np.array([np.sin(omega), np.cos(omega)])
    centre = np.array([0.0, -R])
    b_half = ray @ (start - centre)
    q = u*u + 2*u*R*np.cos(omega)
    far = -b_half + np.sign(-b_half) * np.sqrt(b_half**2 - q)
    normal = (start + (q / far) * ray - centre) / R
    return np.arcsin(-(ray @ normal))


def bragg_setting(u, R, source=np.inf):
    return brentq(lambda om: local_angle(om, u, R, source) - theta,
                  theta - 0.02, theta + 0.02, xtol=1e-15)


def traced_width(R, source=np.inf):
    return abs(bragg_setting(beam/2, R, source)
               - bragg_setting(-beam/2, R, source))


box = beam / (radius * sin_t)
ray_box = traced_width(radius)
assert abs(ray_box / box - 1) < 1e-4
assert abs(traced_width(-radius) / box - 1) < 1e-4
exact_box = (np.arccos(cos_t - beam/(2*radius))
             - np.arccos(cos_t + beam/(2*radius)))
assert abs(exact_box / ray_box - 1) < 1e-7
for u in np.linspace(-beam/2, beam/2, 9):
    shift = bragg_setting(u, radius) - theta
    assert abs(shift - u/(radius*sin_t)) < 1e-3 * box
source = 50.0
law = beam * (1/(radius*sin_t) + 1/source)
assert abs(traced_width(radius, source) / law - 1) < 1e-4
assert traced_width(-source/sin_t, source) < 1e-3 * beam/source


# ---- Coherent kinematic sum over a bent lattice
def lattice_scan(offsets, R, footprint, layers, pitch=8.0):
    k = 2*np.pi / (2*sin_t)
    two_theta = 2*theta + np.arange(-0.06, 0.06, 2e-4)
    edge = int(0.55 * footprint / pitch)
    phi = np.arange(-edge, edge+1) * pitch / R
    intensity, centroid = [], []
    for omega in theta + np.asarray(offsets):
        ray_u = R * (np.cos(omega-phi) - np.cos(omega))
        p = phi[np.abs(ray_u) <= footprint*sin_t/2]
        exit_angle = two_theta - omega
        qx = k * (np.cos(exit_angle) - np.cos(omega))
        qy = k * (np.sin(exit_angle) + np.sin(omega))
        qn = np.outer(qx, np.sin(p)) + np.outer(qy, np.cos(p))
        miss = qn - 2*np.pi
        stack = (layers * np.sinc(layers*miss/(2*np.pi))
                 / np.sinc(miss/(2*np.pi)))
        phase = R*(qn - qy[:, None]) - (layers-1)*miss/2
        power = np.abs(np.sum(stack*np.exp(1j*phase), axis=1))**2
        intensity.append(power.sum())
        centroid.append((power*two_theta).sum() / power.sum())
    return np.array(intensity), np.array(centroid)


half_constant = 2 * brentq(lambda v: np.sinc(v)**2 - 0.5, 0.1, 0.9)
lattice_results = []
for model_R in (2e5, 4e5):
    length = 8000.0
    expected = length / model_R
    offsets = np.linspace(-0.75*expected, 0.75*expected, 31)
    curve, _ = lattice_scan(offsets, model_R, length, 100)
    plateau = curve[np.abs(offsets) < expected/4].mean()
    found = fwhm(offsets, curve, plateau)
    assert abs(found/expected - 1) < 0.05
    lattice_results.append((expected, found))
_, exits = lattice_scan([-0.01, 0.01], 2e5, 8000.0, 100)
exit_change = abs(exits[1] - exits[0])
assert exit_change < 0.004          # a rigid flat crystal would give 0.04

offsets = np.linspace(-0.012, 0.012, 61)
flat_curve, _ = lattice_scan(offsets, 1e9, 8000.0, 100)
flat_ratio = fwhm(offsets, flat_curve) / (half_constant*tan_t/100)
assert abs(flat_ratio - 1) < 0.03
offsets = np.linspace(-0.008, 0.008, 81)
domain_curve, _ = lattice_scan(offsets, 1e9, 200.0, 2000)
domain_ratio = fwhm(offsets, domain_curve) / (half_constant/200)
assert abs(domain_ratio - 1) < 0.03

# ---- Film curve smeared by the bending box
b_sec = wavelength / (2*film*cos_t) / ARCSEC
box_sec = box / ARCSEC
grid = np.linspace(-1500, 1500, 15001)


def primitive(v):
    return sici(2*np.pi*v)[0]/np.pi - v*np.sinc(v)**2


def bent_curve(x, width):
    return (b_sec/width) * (primitive((x+width/2)/b_sec)
                            - primitive((x-width/2)/b_sec))


def gaussian_smear(curve, width):
    kernel = np.exp(-4*np.log(2)*(grid/width)**2)
    return fftconvolve(curve, kernel/kernel.sum(), mode="same")


for x in (0.0, 60.0, 130.0, 300.0):
    direct = quad(lambda s: np.sinc((x-s)/b_sec)**2,
                  -box_sec/2, box_sec/2, epsabs=1e-11)[0] / box_sec
    assert abs(direct - bent_curve(x, box_sec)) < 1e-9

flat = np.sinc(grid/b_sec)**2
bent = bent_curve(grid, box_sec)
flat_width, bent_width = fwhm(grid, flat), fwhm(grid, bent)
assert abs(bent.sum()/flat.sum() - 1) < 0.01   # finite grid cuts the tails
assert abs(flat_width/(half_constant*b_sec) - 1) < 1e-3
assert bent_width > 1.5 * flat_width
false_mosaic = brentq(
    lambda m: fwhm(grid, gaussian_smear(flat, m)) - bent_width, 20, 600)
false_domain = wavelength * radius / (2*beam)

# ---- Sizes of neglected effects (rough instrument and Ge values)
divergence_sec = 12.0
wavelength_spread = 1.5e-4
spectral_sec = wavelength_spread * tan_t / ARCSEC
instrument_sec = np.hypot(divergence_sec, spectral_sec)
instrument_width = fwhm(grid, gaussian_smear(bent, instrument_sec))
beam_height = 5e-3
axial_tilt = beam_height / (2*radius)
axial_sec = (np.arcsin(sin_t/np.cos(axial_tilt)) - theta) / ARCSEC
gradient_sec = film/radius * tan_t / ARCSEC
bow = piece_half_width**2 / (2*radius)
young, poisson, density = 130e9, 0.27, 5320.0
stiffness = young*substrate**3 / (12*(1-poisson**2))
gravity_curvature = ((3+poisson)*density*gravity*substrate
                     * piece_half_width**2 / (16*stiffness*(1+poisson)))

print(f"X-ray wavelength: {wavelength*1e9:.5f} nm")
print(f"Film plane spacing: {spacing*1e9:.4f} nm")
print(f"Bragg angle: {np.degrees(theta):.2f} deg; sine {sin_t:.4f}")
print(f"Film thickness: {film*1e9:.0f} nm")
print(f"Substrate thickness: {substrate*1e6:.0f} um")
print(f"Mismatch strain: {mismatch*100:.2f} %")
print(f"Bending radius, thin-film formula: {radius:.3f} m")
print(f"Bending radius, sliced elastic energy: {1/curvature_full:.3f} m")
print(f"Beam width: {beam*1e3:.2f} mm")
print(f"Illuminated length: {beam/sin_t*1e3:.3f} mm")
print(f"Bending box W: {box*1e3:.4f} mrad = {box_sec:.1f} arcsec")
print(f"Ray-traced W: {ray_box/ARCSEC:.1f} arcsec")
print(f"Thickness breadth b: {b_sec:.1f} arcsec")
print(f"sinc-squared FWHM / b: {half_constant:.4f}")
print(f"Flat perfect film FWHM: {flat_width:.1f} arcsec")
print(f"Bent perfect film FWHM: {bent_width:.1f} arcsec")
print(f"Quadrature estimate: {np.hypot(flat_width, box_sec):.1f} arcsec")
print(f"Bent / flat peak height: {bent.max()/flat.max():.3f}")
for slit in (0.1, 0.2, 0.5, 1.0, 2.0):
    w_sec = slit*1e-3/(radius*sin_t)/ARCSEC
    width = fwhm(grid, bent_curve(grid, w_sec))
    print(f"Beam {slit:.1f} mm: W {w_sec:.1f}, FWHM {width:.1f} arcsec")
print(f"Peak shift per mm translation: {1e-3/radius/ARCSEC:.1f} arcsec")
print(f"False Gaussian mosaic FWHM: {false_mosaic:.1f} arcsec")
print(f"False lateral domain length, taking W as the breadth: {false_domain*1e9:.1f} nm")
for expected, found in lattice_results:
    print(f"Lattice sum: L/R {expected*1e3:.1f}, FWHM {found*1e3:.2f} mrad")
print(f"Lattice exit change over 20 mrad rock: {exit_change*1e3:.3f} mrad")
print(f"Lattice thickness width / formula: {flat_ratio:.4f}")
print(f"Lattice domain width / formula: {domain_ratio:.4f}")
print(f"Rough residual divergence: {divergence_sec:.1f} arcsec")
print(f"Rough relative wavelength spread, crystal-monochromated beam: {wavelength_spread:.1e}")
print(f"Wavelength-spread width: {spectral_sec:.1f} arcsec")
print(f"Bent FWHM with both spreads: {instrument_width:.1f} arcsec")
print(f"Beam height for axial tilt: {beam_height*1e3:.1f} mm")
print(f"Beam-edge shift from sideways tilt alone, surface drop left out: {axial_sec:.4f} arcsec")
print(f"Bending strain-gradient width: {gradient_sec:.4f} arcsec")
print(f"Half-width of wafer piece: {piece_half_width*1e3:.1f} mm")
print(f"Bow: {bow*1e6:.1f} um; bow / thickness {bow/substrate:.3f}")
print(f"Gravity / film curvature: {gravity_curvature*radius*100:.2f} %")
print("checks complete")
```

Printed output:

```
X-ray wavelength: 0.15406 nm
Film plane spacing: 0.1432 nm
Bragg angle: 32.54 deg; sine 0.5379
Film thickness: 200 nm
Substrate thickness: 175 um
Mismatch strain: 0.70 %
Bending radius, thin-film formula: 3.646 m
Bending radius, sliced elastic energy: 3.658 m
Beam width: 2.00 mm
Illuminated length: 3.718 mm
Bending box W: 1.0198 mrad = 210.3 arcsec
Ray-traced W: 210.3 arcsec
Thickness breadth b: 94.2 arcsec
sinc-squared FWHM / b: 0.8859
Flat perfect film FWHM: 83.5 arcsec
Bent perfect film FWHM: 214.3 arcsec
Quadrature estimate: 226.3 arcsec
Bent / flat peak height: 0.408
Beam 0.1 mm: W 10.5, FWHM 83.7 arcsec
Beam 0.2 mm: W 21.0, FWHM 84.4 arcsec
Beam 0.5 mm: W 52.6, FWHM 89.6 arcsec
Beam 1.0 mm: W 105.2, FWHM 113.6 arcsec
Beam 2.0 mm: W 210.3, FWHM 214.3 arcsec
Peak shift per mm translation: 56.6 arcsec
False Gaussian mosaic FWHM: 193.5 arcsec
False lateral domain length, taking W as the breadth: 140.4 nm
Lattice sum: L/R 40.0, FWHM 39.85 mrad
Lattice sum: L/R 20.0, FWHM 20.10 mrad
Lattice exit change over 20 mrad rock: 1.509 mrad
Lattice thickness width / formula: 1.0034
Lattice domain width / formula: 1.0113
Rough residual divergence: 12.0 arcsec
Rough relative wavelength spread, crystal-monochromated beam: 1.5e-04
Wavelength-spread width: 19.7 arcsec
Bent FWHM with both spreads: 214.7 arcsec
Beam height for axial tilt: 5.0 mm
Beam-edge shift from sideways tilt alone, surface drop left out: 0.0309 arcsec
Bending strain-gradient width: 0.0072 arcsec
Half-width of wafer piece: 10.0 mm
Bow: 13.7 um; bow / thickness 0.078
Gravity / film curvature: 0.86 %
checks complete
```
